**Orbital moment from intersite currents in the Haldane model**

For one real orbital per site the canonical on-site angular momentum is zero, yet a normal insulator with one filled band has the magnetization \(M=\mathrm{Im}\int\frac{d^2k}{(2\pi)^2}\langle\partial_xu|Q(H+E)Q|\partial_yu\rangle\). Here \(u\) and \(E\) are the filled Bloch state and its energy, and \(Q\) projects on the empty states. The program asserts that this formula agrees with its two-band form, and within 0.2 percent with both the second size difference of open-flake moments and the local trace in a flake's central cell. It also asserts that the bond-current moment of a 12 × 12 flake equals minus the finite-difference derivative of the energy with respect to the field. The output gives −0.01315 Bohr magnetons per cell at a hopping phase of 45 degrees. At 90 degrees the moment vanishes although bond currents flow. For three s Gaussians on a triangle, angular momentum about the atoms in touching spheres is 4.7 percent of the total, and the program asserts that it comes from the tail of the opposite bond.

## Verification by program

```python
"""Orbital moment of electrons versus angular momentum about atomic sites.

Result under test: for one real orbital per site the canonical on-site L_z is zero,
yet the Haldane model has a bulk orbital magnetization M carried by currents
between sites.  For a normal insulator with one filled band,
    M = Im int d2k/(2 pi)^2 <d_x u| Q (H + E) Q |d_y u>,
which for two bands is - int d2k/(2 pi)^2 e0(k) Omega(k).
Symbols: u, E = filled Bloch state and energy; Q = projector on empty states;
e0 = mean of the two band energies; Omega = Berry curvature of filled band;
P = projector on filled states; J = particle current on a bond.
Hartree atomic units, electron charge -1, field B along z, no spin.
A moment of 1 a.u. is e hbar / m_e, i.e. two Bohr magnetons.
"""
import numpy as np
from scipy import constants

# ---------------------------------------------------------------- model
LATTICE = 5.0
T1, T2, DELTA = 0.1, 0.02, 0.15
PHI = np.pi / 4
A1 = LATTICE * np.array([1.0, 0.0])
A2 = LATTICE * np.array([0.5, np.sqrt(3) / 2])
BASIS = np.array([[0.0, 0.0], (A1 + A2) / 3])       # sites A and B
CELL_AREA = A1[0] * A2[1] - A1[1] * A2[0]
ONSITE = np.array([DELTA, -DELTA])


def hoppings(phi):
    """Entries (i, j, shift, t): t = <i in cell R+shift| H |j in cell R>.
    Hermitian conjugates are added by the caller."""
    hops = [(1, 0, s, T1) for s in ((0, 0), (-1, 0), (0, -1))]
    for s in ((1, 0), (-1, 1), (0, -1)):
        hops.append((0, 0, s, T2 * np.exp(1j * phi)))
        hops.append((1, 1, s, T2 * np.exp(-1j * phi)))
    return hops


# ------------------------------------------------------- bulk, k space
def k_mesh(n):
    reciprocal = 2 * np.pi * np.linalg.inv(np.array([A1, A2])).T
    f = np.arange(n) / n
    f1, f2 = np.meshgrid(f, f, indexing="ij")
    return np.stack([f1.ravel(), f2.ravel()], axis=1) @ reciprocal


def bulk(phi, n):
    """Moment per cell, Chern number and global gap from Bloch states."""
    k = k_mesh(n)
    h = np.zeros((len(k), 2, 2), complex)
    dh = np.zeros((2, len(k), 2, 2), complex)
    for i, j, s, t in hoppings(phi):
        sep = s[0] * A1 + s[1] * A2 + BASIS[i] - BASIS[j]
        term = t * np.exp(-1j * k @ sep)
        h[:, i, j] += term
        for c in range(2):
            dh[c, :, i, j] += -1j * sep[c] * term
    h = h + h.conj().transpose(0, 2, 1)
    dh = dh + dh.conj().transpose(0, 1, 3, 2)
    h = h + np.diag(ONSITE)
    e, v = np.linalg.eigh(h)
    vd = v.conj().transpose(0, 2, 1)
    wx, wy = vd @ dh[0] @ v, vd @ dh[1] @ v
    metric = wx[:, 0, 1] * wy[:, 1, 0] / (e[:, 0] - e[:, 1]) ** 2
    moment = np.mean(metric.imag * (e[:, 0] + e[:, 1]))
    chern = 2 * np.pi / CELL_AREA * np.mean(-2 * metric.imag)
    return moment, chern, e[:, 1].min() - e[:, 0].max()


def two_band_moment(phi, n):
    """-mean(e0 * Omega), with Omega from the solid angle of the d vector."""
    k = k_mesh(n)
    near = np.array([BASIS[1], BASIS[1] - A1, BASIS[1] - A2])
    far = np.array([A1, A2 - A1, -A2])
    kn, kf = k @ near.T, k @ far.T
    e0 = 2 * T2 * np.cos(phi) * np.cos(kf).sum(axis=1)
    d = np.stack([T1 * np.cos(kn).sum(axis=1),
                  -T1 * np.sin(kn).sum(axis=1),
                  DELTA + 2 * T2 * np.sin(phi) * np.sin(kf).sum(axis=1)], 1)
    slope = [np.stack([-T1 * np.sin(kn) @ near[:, c],
                       -T1 * np.cos(kn) @ near[:, c],
                       2 * T2 * np.sin(phi) * np.cos(kf) @ far[:, c]], 1)
             for c in range(2)]
    triple = np.sum(d * np.cross(slope[0], slope[1]), axis=1)
    omega = 0.5 * triple / np.linalg.norm(d, axis=1) ** 3
    return -np.mean(e0 * omega)


# -------------------------------------------------- open flakes, real space
def site(n, i, j, s):
    return 2 * (i * n + j) + s


def flake(n, phi, field=0.0):
    """Open n x n flake; the field enters through Peierls phases."""
    pos = np.array([i * A1 + j * A2 + BASIS[s]
                    for i in range(n) for j in range(n) for s in range(2)])
    pos = pos - pos.mean(axis=0)
    h = np.zeros((2 * n * n, 2 * n * n), complex)
    for si, sj, s, t in hoppings(phi):
        for i in range(n):
            for j in range(n):
                p, q = i + s[0], j + s[1]
                if 0 <= p < n and 0 <= q < n:
                    to, fro = site(n, p, q, si), site(n, i, j, sj)
                    area2 = (pos[fro, 0] * pos[to, 1]
                             - pos[fro, 1] * pos[to, 0])
                    h[to, fro] += t * np.exp(-0.5j * field * area2)
    h = h + h.conj().T + np.diag(np.tile(ONSITE, n * n))
    return h, pos


def fill(h):
    e, v = np.linalg.eigh(h)
    nocc = len(e) // 2
    return v[:, :nocc] @ v[:, :nocc].conj().T, e[nocc] - e[nocc - 1]


def bond_currents(h, p):
    """Element [i, j] is the particle current into i from j."""
    return 2 * np.imag(h * p.T)


def current_moment(current, pos):
    x, y = pos.T
    cross = np.outer(y, x) - np.outer(x, y)         # (R_j x R_i)_z at [i, j]
    return -0.25 * np.sum(cross * current)          # each pair occurs twice


def local_moments(h, p, pos):
    """Site-resolved trace that contains positions only between P and Q."""
    q = np.eye(len(p)) - p
    pxq = p @ (pos[:, :1] * q)
    qyp = q @ (pos[:, 1:] * p)
    return np.imag(np.diag(pxq @ h @ qyp + h @ pxq @ qyp))


# On-site angular momentum: real p orbitals against a complex one.
to_complex = np.array([[1, -1j, 0], [0, 0, np.sqrt(2)], [-1, -1j, 0]])
to_complex = to_complex / np.sqrt(2)                # rows m = -1, 0, +1
# columns are p_x, p_y, p_z expanded in spherical harmonics
to_complex[0] = np.array([1, 1j, 0]) / np.sqrt(2)
to_complex[2] = np.array([-1, 1j, 0]) / np.sqrt(2)
lz_real_basis = to_complex.conj().T @ np.diag([-1, 0, 1]) @ to_complex
real_orbital = np.array([0.6, 0.48, 0.64])
complex_orbital = np.array([1, 1j, 0]) / np.sqrt(2)
l_real = np.vdot(real_orbital, lz_real_basis @ real_orbital).real
l_complex = np.vdot(complex_orbital, lz_real_basis @ complex_orbital).real
assert np.allclose(to_complex.conj().T @ to_complex, np.eye(3))
assert abs(l_real) < 1e-12 and abs(l_complex - 1) < 1e-12

# Bulk values.
m_bulk, chern, gap = bulk(PHI, 120)
m_coarse = bulk(PHI, 80)[0]
m_two_band = two_band_moment(PHI, 120)
m_phi0 = bulk(0.0, 120)[0]
m_phi90, chern90, gap90 = bulk(np.pi / 2, 120)
assert gap > 0 and gap90 > 0
assert abs(chern) < 1e-6 and abs(chern90) < 1e-6
assert abs(m_bulk - m_coarse) < 1e-6 * abs(m_bulk)
assert abs(m_bulk - m_two_band) < 1e-9
assert abs(m_bulk) > 1e-3
assert abs(m_phi0) < 1e-10 and abs(m_phi90) < 1e-10

# Flakes: total moments, exact trace identity, central cell.
sizes = (12, 16, 20)
totals, flake_gaps = [], []
for n in sizes:
    h, pos = flake(n, PHI)
    p, g = fill(h)
    current = bond_currents(h, p)
    totals.append(current_moment(current, pos))
    flake_gaps.append(g)
    if n == sizes[0]:
        moved = current_moment(current, pos + np.array([7.0, -3.0]))
        assert abs(moved - totals[0]) < 1e-8
        b = 1e-5
        energy = [np.linalg.eigvalsh(flake(n, PHI, f)[0])[:n * n].sum()
                  for f in (b, -b)]
        m_field = -(energy[0] - energy[1]) / (2 * b)
        assert abs(m_field - totals[0]) < 1e-5 * abs(totals[0])
local = local_moments(h, p, pos)
assert abs(local.sum() - totals[-1]) < 1e-8
mid = sizes[-1] // 2
m_center = local[site(n, mid, mid, 0)] + local[site(n, mid, mid, 1)]
step = sizes[1] - sizes[0]
m_flakes = (totals[0] - 2 * totals[1] + totals[2]) / (2 * step ** 2)
assert min(flake_gaps) > 0.05
# Finite-size remainders decay exponentially; 0.2 percent leaves room for them.
assert abs(m_flakes - m_bulk) < 2e-3 * abs(m_bulk)
assert abs(m_center - m_bulk) < 2e-3 * abs(m_bulk)


def central_currents(current, n):
    c = n // 2
    aa = current[site(n, c + 1, c, 0), site(n, c, c, 0)]
    bb = current[site(n, c + 1, c, 1), site(n, c, c, 1)]
    ab = current[site(n, c, c, 1), site(n, c, c, 0)]
    return aa, bb, ab


j_aa, j_bb, j_ab = central_currents(current, sizes[-1])
assert min(abs(j_aa), abs(j_bb)) > 1e-5
assert abs(j_ab) < 1e-3 * max(abs(j_aa), abs(j_bb))

# Currents without a moment at phi = pi/2.
h90, pos90 = flake(12, np.pi / 2)
p90, gap_flake90 = fill(h90)
current90 = bond_currents(h90, p90)
m_flake90 = current_moment(current90, pos90)
j90_aa, j90_bb, _ = central_currents(current90, 12)
assert gap_flake90 > 0 and abs(m_flake90) < 1e-8
assert abs(j90_aa) > 1e-4 and abs(j90_bb) > 1e-4

# ------------------------------------- three s Gaussians, continuous space
SIDE, ALPHA = 3.0, 0.3
angles = 2 * np.pi * np.arange(3) / 3
atoms = SIDE / np.sqrt(3) * np.stack(
    [np.cos(angles), np.sin(angles), 0 * angles], axis=1)
ring = np.exp(1j * angles)


def sphere_integrals(center, radius, coeff):
    """Norm, L_z about the sphere centre, and momentum inside a sphere."""
    xr, wr = np.polynomial.legendre.leggauss(60)
    xc, wc = np.polynomial.legendre.leggauss(40)
    r, wr = 0.5 * radius * (xr + 1), 0.5 * radius * wr
    az = 2 * np.pi * np.arange(64) / 64
    rr, cc, aa = np.meshgrid(r, xc, az, indexing="ij")
    ss = np.sqrt(1 - cc ** 2)
    rel = np.stack([rr * ss * np.cos(aa), rr * ss * np.sin(aa), rr * cc], -1)
    weight = (wr * r ** 2)[:, None, None] * wc[None, :, None] * 2*np.pi / 64
    psi = np.zeros(rr.shape, complex)
    grad = np.zeros(rel.shape, complex)
    for c, atom in zip(coeff, atoms):
        away = rel + center - atom
        g = c * np.exp(-ALPHA * np.sum(away ** 2, axis=-1))
        psi += g
        grad += -2 * ALPHA * away * g[..., None]
    flow = np.imag(psi.conj()[..., None] * grad)
    lz = np.sum(weight * (rel[..., 0] * flow[..., 1]
                          - rel[..., 1] * flow[..., 0]))
    momentum = np.sum(weight[..., None] * flow, axis=(0, 1, 2))
    return np.sum(weight * abs(psi) ** 2), lz, momentum


norm, l_all, _ = sphere_integrals(np.zeros(3), 9.0, ring)
l_total = l_all / norm
own = carried = 0.0
for atom in atoms:
    _, l_own, mom = sphere_integrals(atom, SIDE / 2, ring)
    own += l_own / norm
    carried += (atom[0] * mom[1] - atom[1] * mom[0]) / norm
between = l_total - own - carried
dist2 = np.sum((atoms[:, None] - atoms[None]) ** 2, axis=-1)
overlap = np.exp(-ALPHA * dist2 / 2)
cross_atoms = (np.outer(atoms[:, 0], atoms[:, 1])
               - np.outer(atoms[:, 1], atoms[:, 0]))
pair = np.outer(ring.conj(), ring) * overlap
l_formula = np.sum(ALPHA * cross_atoms * pair).imag / np.sum(pair).real
assert abs(l_total - l_formula) < 1e-8
assert 0 < own / l_total < 0.1
# About atom 0 only the current on the opposite bond counts.
l_full = sphere_integrals(atoms[0], SIDE / 2, ring)[1]
l_opposite = sphere_integrals(atoms[0], SIDE / 2, ring * [0, 1, 1])[1]
assert abs(l_full - l_opposite) < 1e-10 and abs(l_full) > 1e-4

# ---------------------------------------------------------------- output
bohr_magneton = constants.physical_constants["Bohr magneton"][0]
to_mub = constants.e * constants.hbar / constants.m_e / bohr_magneton
print("HALDANE MODEL, NORMAL PHASE")
print(f"lattice constant            {LATTICE:.1f} bohr")
print(f"cell area                   {CELL_AREA:.4f} bohr^2")
print(f"t1, t2, Delta               {T1}, {T2}, {DELTA} hartree")
print(f"phi                         {np.degrees(PHI):.1f} degrees")
print(f"bulk gap                    {gap:.5f} hartree")
print(f"Chern number, absolute      {abs(chern):.1e}")
print(f"L_z, real p orbital, abs    {abs(l_real):.1e} hbar")
print(f"L_z, p_x + i p_y orbital    {l_complex:.3f} hbar")
print("MOMENT PER CELL")
print(f"Bloch-state formula         {m_bulk:.7f} a.u.")
print(f"two-band formula            {m_two_band:.7f} a.u.")
print(f"flakes, second difference   {m_flakes:.7f} a.u.")
print(f"central cell of flake       {m_center:.7f} a.u.")
print(f"Bloch-state formula         {m_bulk * to_mub:.6f} Bohr magnetons")
print(f"magnetization M             {m_bulk / CELL_AREA:.4e} a.u.")
print("OPEN FLAKES, phi = 45 degrees")
for n, total, g in zip(sizes, totals, flake_gaps):
    print(f"{n} x {n}: total moment      {total:.6f} a.u.")
    print(f"{n} x {n}: moment per cell   {total / n**2:.6f} a.u.")
    print(f"{n} x {n}: gap               {g:.5f} hartree")
print(f"12 x 12: -dE/dB             {m_field:.6f} a.u.")
print(f"central A-A current         {j_aa:.4e} a.u.")
print(f"central B-B current         {j_bb:.4e} a.u.")
print(f"central A-B current, abs    {abs(j_ab):.1e} a.u.")
print("SYMMETRY ZEROS")
print(f"phi = 0: bulk moment, abs   {abs(m_phi0):.1e} a.u.")
print(f"phi = 90: bulk moment, abs  {abs(m_phi90):.1e} a.u.")
print(f"phi = 90: 12 x 12 flake, abs {abs(m_flake90):.1e} a.u.")
print(f"phi = 90: A-A current       {j90_aa:.4e} a.u.")
print(f"phi = 90: B-B current       {j90_bb:.4e} a.u.")
print("THREE s GAUSSIANS ON A TRIANGLE, ONE ELECTRON")
print(f"side, sphere radius         {SIDE:.1f}, {SIDE / 2:.1f} bohr")
print(f"Gaussian exponent           {ALPHA:.1f} bohr^-2")
print(f"neighbour overlap           {overlap[0, 1]:.5f}")
print(f"total L_z, quadrature       {l_total:.6f} hbar")
print(f"total L_z, closed formula   {l_formula:.6f} hbar")
print(f"about atoms, in spheres     {own:.6f} hbar")
print(f"carried by sphere momenta   {carried:.6f} hbar")
print(f"between the spheres         {between:.6f} hbar")
print(f"share seen by sphere recipe {100 * own / l_total:.2f} percent")
print(f"total moment                {-0.5 * l_total * to_mub:.6f} Bohr magnetons")
print("ALL CHECKS PASSED")
```

Output:

```
HALDANE MODEL, NORMAL PHASE
lattice constant            5.0 bohr
cell area                   21.6506 bohr^2
t1, t2, Delta               0.1, 0.02, 0.15 hartree
phi                         45.0 degrees
bulk gap                    0.15303 hartree
Chern number, absolute      0.0e+00
L_z, real p orbital, abs    1.3e-17 hbar
L_z, p_x + i p_y orbital    1.000 hbar
MOMENT PER CELL
Bloch-state formula         -0.0065741 a.u.
two-band formula            -0.0065741 a.u.
flakes, second difference   -0.0065741 a.u.
central cell of flake       -0.0065737 a.u.
Bloch-state formula         -0.013148 Bohr magnetons
magnetization M             -3.0364e-04 a.u.
OPEN FLAKES, phi = 45 degrees
12 x 12: total moment      -0.761007 a.u.
12 x 12: moment per cell   -0.005285 a.u.
12 x 12: gap               0.16563 hartree
16 x 16: total moment      -1.432652 a.u.
16 x 16: moment per cell   -0.005596 a.u.
16 x 16: gap               0.16105 hartree
20 x 20: total moment      -2.314668 a.u.
20 x 20: moment per cell   -0.005787 a.u.
20 x 20: gap               0.15860 hartree
12 x 12: -dE/dB             -0.761007 a.u.
central A-A current         1.0930e-03 a.u.
central B-B current         4.8572e-04 a.u.
central A-B current, abs    1.6e-18 a.u.
SYMMETRY ZEROS
phi = 0: bulk moment, abs   3.9e-18 a.u.
phi = 90: bulk moment, abs  2.8e-20 a.u.
phi = 90: 12 x 12 flake, abs 4.5e-15 a.u.
phi = 90: A-A current       1.0197e-03 a.u.
phi = 90: B-B current       1.0212e-03 a.u.
THREE s GAUSSIANS ON A TRIANGLE, ONE ELECTRON
side, sphere radius         3.0, 1.5 bohr
Gaussian exponent           0.3 bohr^-2
neighbour overlap           0.25924
total L_z, quadrature       0.472453 hbar
total L_z, closed formula   0.472453 hbar
about atoms, in spheres     0.022186 hbar
carried by sphere momenta   0.199641 hbar
between the spheres         0.250626 hbar
share seen by sphere recipe 4.70 percent
total moment                -0.472453 Bohr magnetons
ALL CHECKS PASSED
```
